## Phase accumulation in a layered metal film

### Model and conventions

An ultrathin contact-metal film is modelled as $N$ atomic layers with spacing $t$, between vacuum and a barrier. The in-plane wave vector is zero, so each layer $j=1,\dots,N$ carries one amplitude $\psi_j$. Neighbouring layers are coupled by $-J$ with $J>0$, and energies are measured from the layer level. The last layer, which touches the barrier, has its level shifted by $U$, with $-J<U\le J$. The equations are

$$
-J\psi_{j-1}-J\psi_{j+1}=E\psi_j \quad (1<j<N),
$$

$$
-J\psi_2=E\psi_1,\qquad -J\psi_{N-1}+U\psi_N=E\psi_N .
$$

Inside the film, waves $e^{\pm ikjt}$ solve the first line with

$$
E=-2J\cos\theta,\qquad \theta=kt,\qquad 0<\theta<\pi .
$$

The zone boundary is $k_{BZ}=\pi/t$. The film is taken to end half a spacing beyond its outer layers, at $j=\tfrac12$ and $j=N+\tfrac12$, so its thickness is $Nt$. The phases $\Phi_B$ (vacuum side) and $\Phi_C$ (barrier side) are those of the reflected wave relative to the incident wave at these two planes.

### The two reflection phases

The interior equation can be extended to both end layers by introducing fictitious amplitudes $\psi_0$ and $\psi_{N+1}$. Comparison with the end equations gives

$$
\psi_0=0,\qquad \psi_{N+1}=-w\,\psi_N,\qquad w=U/J .
$$

Let $s$ be the distance in layers from the barrier-side plane into the film. The sum of incident and reflected waves is proportional to $\cos(\theta s+\Phi_C/2)$. Layer $N$ has $s=\tfrac12$ and the fictitious layer has $s=-\tfrac12$, so

$$
\cos\!\left(\frac{\Phi_C-\theta}{2}\right)=-w\cos\!\left(\frac{\Phi_C+\theta}{2}\right).
$$

Writing $\Phi_C=-\pi+2\alpha$ turns this into $\sin(\alpha-\theta/2)=-w\sin(\alpha+\theta/2)$, hence

$$
\Phi_C=-\pi+2\arctan\!\left[\frac{1-w}{1+w}\tan\frac{\theta}{2}\right].
$$

The vacuum side is the case $w=0$:

$$
\Phi_B=\theta-\pi .
$$

### The quantization rule

After one round trip a wave has crossed the film twice and been reflected once at each side. It must return to itself, so

$$
2k(E)Nt+\Phi_B(E)+\Phi_C(E)=2\pi n .
$$

The left side increases with $\theta$. It starts at $-2\pi$ for $\theta\to0$, and for $\theta\to\pi$ it reaches $2\pi N$ if $w<1$, or $2\pi N-\pi$ if $w=1$. Each $n=0,1,\dots,N-1$ therefore has one solution. These are $N$ distinct levels, which is the full spectrum of the $N\times N$ problem.

### Two layers in closed form

For $N=2$ the Hamiltonian and its levels are

$$
H=\begin{pmatrix}0&-J\\-J&U\end{pmatrix},\qquad
E_\mp=\frac U2\mp\sqrt{\frac{U^2}{4}+J^2}.
$$

With an assumed coupling $J=$ 1.2 eV and an assumed ratio $U/J=$ 0.5, the levels lie at −0.937 eV and 1.54 eV. Inserting $\theta=\arccos(-E/2J)$ in the phase formulas gives, in units of $\pi$:

| $n$ | $4\theta$ | $\Phi_B$ | $\Phi_C$ | Sum |
|---|---|---|---|---|
| 0 | 1.49 | −0.628 | −0.862 | 0 |
| 1 | 2.88 | −0.279 | −0.606 | 2 |

Direct diagonalization and the phase rule thus give the same two levels.

The barrier can also be given a layer of its own, with level $V$ and coupling $-J$ to the film. Its equation gives the barrier amplitude $J\psi_N/(V-E)$. Eliminating it leaves the film equations with an energy-dependent shift

$$
U(E)=\frac{J^2}{E-V}.
$$

The phase rule follows as before, with $w=U(E)/J$. For an assumed $V/J=$ 4, two film layers and one barrier layer have their second level at 1.02 eV, and its phase sum is 2.00 in units of $\pi$.

### Any number of layers in closed form

For $U=J$ the barrier phase is $\Phi_C=-\pi$. The rule becomes $(2N+1)\theta-2\pi=2\pi n$, so

$$
\theta_n=\frac{2\pi(n+1)}{2N+1},\qquad E_n=-2J\cos\frac{2\pi(n+1)}{2N+1}.
$$

### Crossings of the Fermi level

Let a reservoir hold $E_F$ fixed inside the film band, at wave number $k_F$, and let $\Phi_F=\Phi_B(E_F)+\Phi_C(E_F)$ be independent of $N$. If $N$ is continued to real values, the level with fixed $n$ meets $E_F$ when $2k_FNt+\Phi_F=2\pi n$. Successive $n$ are separated by

$$
\Delta N=\frac{\pi}{k_Ft}=\frac{k_{BZ}}{k_F}.
$$

Real films have integer $N$, and levels may equally be counted from the top of the band by $\nu=N-1-n$. Substitution in the rule gives

$$
2N(\pi-k_Ft)=2\pi(\nu+1)+\Phi_F ,
$$

so branches of fixed $\nu$ cross $E_F$ with the period

$$
\Delta N_\nu=\frac{1}{1-k_F/k_{BZ}} .
$$

Both periods describe the same set of levels. At integer $N$ the phases $2k_FNt$ and $-2(k_{BZ}-k_F)Nt$ differ by $2\pi N$, which is the aliasing by the lattice.

For $U=J$ the crossing thicknesses are

$$
N_\nu=\frac{2\nu+1}{2(1-k_F/k_{BZ})}-\frac12 .
$$

Along such a branch $\pi-\theta=\pi(2\nu+1)/(2N+1)$ shrinks as $N$ grows, so the level rises through $E_F$. With an assumed $k_F/k_{BZ}=$ 0.83, the period at fixed $n$ is 1.20 layers and the aliased period is 5.88 layers. The first three branches give:

| $\nu$ | $N_\nu$ | Last $N$ with the level below $E_F$ | First $N$ with the level above $E_F$ |
|---|---|---|---|
| 0 | 2.44 | 2 | 3 |
| 1 | 8.32 | 8 | 9 |
| 2 | 14.2 | 14 | 15 |

At each thickness in the last column, the added layer leaves the number of occupied levels unchanged and adds one empty level.

### Bilayer oscillation and its beat

The quantity

$$
S(N)=\cos(2k_FNt+\Phi_F)
$$

equals $1$ when a level lies at $E_F$, and $-1$ when $E_F$ lies midway in phase between two levels. Put $k_F/k_{BZ}=\tfrac12+\delta$. For integer $N$,

$$
S(N)=(-1)^N\cos(2\pi\delta N+\Phi_F).
$$

The first factor alternates from layer to layer. The second changes sign at zeros separated by

$$
\Delta N_{\text{beat}}=\frac{1}{2|\delta|},
$$

and each sign change exchanges the roles of even and odd thicknesses. For a second model film with an assumed $k_F/k_{BZ}=$ 0.555, the aliased period is 2.25 layers and the even–odd pattern reverses every 9.09 layers.

### Comparison with the general statement

| General statement | Layer model |
|---|---|
| $2k(E)Nt+\Phi_B+\Phi_C=2\pi n$ | holds for every level, with $\Phi_B=\theta-\pi$ and $\Phi_C$ set by $U/J$ |
| period $\pi/(k_Ft)$ | spacing of crossings at fixed $n$ |
| aliased period $1/\lvert1-k_F/k_{BZ}\rvert$ | spacing of crossings at fixed $\nu=N-1-n$ |
| beat of a bilayer oscillation | reversal of the even–odd pattern every $1/(2\lvert\delta\rvert)$ layers |

The phases shift the thicknesses at which levels cross $E_F$. The periods depend on $k_F/k_{BZ}$ alone, under the premises of a fixed $E_F$, zero in-plane wave vector and boundary phases independent of $N$.